**Vacuum field of a charged sheet: numerical tests**

The program tests \(E_0=en/(2\varepsilon_0)\), the field magnitude on each side of an isolated sheet with \(n\) excess electrons per unit area, where \(e\) is the elementary charge and \(\varepsilon_0\) the vacuum permittivity. For \(n=10^{13}\) per cm² it prints 0.9048 V/nm, and direct Coulomb integrals give the same magnitude with opposite signs on the two sides. Further assertions cover a thick sheet with uneven charge, a lateral ripple, a finite disc, and a gate with and without an oxide. A Fourier solution of Poisson's equation confirms that a charged periodic cell of height \(L\) has the field \(-E_0(1-2z/L)\) at height \(z\) above the sheet, up to the mid-plane. At \(z=1\) nm, the output shows \(-0.3016\) V/nm for \(L=3\) nm and \(-0.7238\) V/nm for \(L=10\) nm. The program also compares the Fermi energy with an explicit count of states, and the triangular-barrier tunnelling exponent with an exact Airy-function transmission. The printed escape rates are rough estimates and vary strongly with the assumed barrier.

## Verification by program

```python
# RESULT UNDER TEST: an isolated sheet with n excess electrons per area has a
# vacuum field of magnitude E0 = e*n/(2*eps0) on each side, pointing toward it.
# For n = 1e13 per cm2 this is about 0.905 V/nm.
# Symbols: z = height above the sheet, L = height of a periodic charged cell,
# R = flake radius, W = barrier from the Fermi level to the nearby vacuum.
# Working units: nm, V, eV. Signed fields are positive along +z.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import airy

n_cm2 = 1.0e13
n = n_cm2 * 1e-14                                  # electrons per nm2
e_over_eps0 = const.e / const.epsilon_0 * 1e9       # V nm
coulomb = e_over_eps0 / (4 * np.pi)                 # V nm
h2m = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm2
E0 = n * e_over_eps0 / 2                           # V/nm

# Rough typical inputs, monolayer black phosphorus and a gate oxide
thickness, period, W = 0.5, 0.44, 4.0
mass_a, mass_b = 0.17, 1.1
R, temperature = 1000.0, 300.0
eps_oxide, breakdown = 3.9, 1.0
z_probe = 1.0


def ring_field(charge_density, z, radius=np.inf):
    """Axial field from Coulomb's law; density in elementary charges/nm2."""
    def integrand(r):
        return 2 * np.pi * r * z / (r * r + z * z)**1.5
    if np.isinf(radius):
        integral = quad(integrand, 0, np.inf, limit=300)[0]
    else:
        marks = [abs(z), 10 * abs(z), 100 * abs(z)]
        marks = [m for m in marks if m < radius]
        integral = quad(integrand, 0, radius, points=marks, limit=300)[0]
    return coulomb * charge_density * integral


# Sheet field from Coulomb's law, on both sides and at several heights
for z in (0.3, 1.0, 5.0):
    assert abs(ring_field(-n, z) + E0) < 1e-6 * E0
    assert abs(ring_field(-n, -z) - E0) < 1e-6 * E0
E_coulomb = ring_field(-n, z_probe)
assert abs(E0 - 0.905) < 0.0005

# Thick sheet with an uneven charge profile
nodes, weights = np.polynomial.legendre.leggauss(12)
layer_charge = -n * weights / 2 * (1 + 0.8 * nodes)
for side in (1, -1):
    total = sum(ring_field(q, side * z_probe - x * thickness / 2)
                for q, x in zip(layer_charge, nodes))
    assert abs(total + side * E0) < 1e-6 * E0

# Lateral ripple: sum over line charges against exponential decay
G = 2 * np.pi / period
for z in (0.1, 0.2):
    line_sum = 2 / np.pi * quad(lambda x: z / (x * x + z * z), 0, np.inf,
                                weight='cos', wvar=G, limit=300)[0]
    assert abs(line_sum - np.exp(-G * z)) < 1e-5
ripple = np.exp(-G * z_probe)

# Opposite gate 10 nm below: fields add in the gap and cancel outside
E_gap = ring_field(-n, -5.0) + ring_field(n, 5.0)
E_outside = ring_field(-n, 5.0) + ring_field(n, 15.0)
assert abs(E_gap - 2 * E0) < 1e-6 * E0
assert abs(E_outside) < 1e-6 * E0

# Oxide: iterate the field of free charge plus induced bound charge
E_oxide = 2 * E0 / eps_oxide
field = 0.0
for _ in range(200):
    bound_field = (eps_oxide - 1) * field
    field = 0.8 * field + 0.2 * (E_gap - bound_field)
assert abs(field - E_oxide) < 1e-6 * E0


def periodic_cell(L):
    """Fourier Poisson solution; the omitted k=0 term is the background."""
    N = 2 * int(round(L / 0.002))
    z = np.arange(N) * L / N
    distance = np.minimum(z, L - z)
    width = 0.005
    shape = np.exp(-distance**2 / (2 * width**2))
    shape /= np.sqrt(2 * np.pi) * width
    source = np.fft.fft(-n * e_over_eps0 * shape)
    k = 2 * np.pi * np.fft.fftfreq(N, d=L / N)
    field_k = np.zeros(N, complex)
    potential_k = np.zeros(N, complex)
    field_k[1:] = source[1:] / (1j * k[1:])
    potential_k[1:] = source[1:] / k[1:]**2
    E = np.fft.ifft(field_k).real
    V = np.fft.ifft(potential_k).real
    electron_drop = V[N // 2] - V[0]
    return np.interp(z_probe, z, E), electron_drop, E[N // 2]


L_critical = 4 * W / E0
cell_results = {}
for L in (3.0, 10.0, L_critical):
    E_cell, drop, E_middle = periodic_cell(L)
    assert abs(E_cell + E0 * (1 - 2 * z_probe / L)) < 1e-5
    assert abs(E_cell - 2 * E0 * z_probe / L + E0) < 1e-5
    assert abs(E_middle) < 1e-5
    # The numerical sheet has finite width, which slightly reduces the drop
    assert abs(drop - E0 * L / 4) < 0.01 * E0 * L / 4
    cell_results[L] = (E_cell, E0 * L / 4)

# Finite flake: axial field and centre potential
z_exit = W / E0
for z in (z_probe, z_exit, 500.0):
    disc = E0 * (1 - z / np.hypot(z, R))
    assert abs(ring_field(-n, z, R) + disc) < 1e-6 * E0
scaled_area = quad(lambda u: -ring_field(-n, u * R, R) / E0,
                   1e-3, np.inf, limit=200)[0]
# The omitted first 0.001 R contributes 0.001 to this accuracy
assert abs(scaled_area + 1e-3 - 1) < 1e-4
V_centre = E0 * R
flake_error = z_probe / np.hypot(z_probe, R)

# Fermi energy of one spin-degenerate anisotropic valley, by state counting
mass_dos = np.sqrt(mass_a * mass_b)
E_F = 2 * np.pi * n * h2m / mass_dos
box = 1000.0
k_axis = 2 * np.pi / box * np.arange(-400, 401)
kx, ky = np.meshgrid(k_axis, k_axis)
energies = h2m * (kx**2 / mass_a + ky**2 / mass_b)
counted_density = 2 * np.count_nonzero(energies < E_F) / box**2
assert abs(counted_density / n - 1) < 0.01
kT = const.k * temperature / const.e


def image_exponent(barrier):
    """WKB exponent with the image force of a perfect metal."""
    c = coulomb / 4
    root = np.sqrt(barrier**2 - 4 * E0 * c)
    z1, z2 = (barrier - root) / (2 * E0), (barrier + root) / (2 * E0)

    def decay(z):
        return np.sqrt(max(barrier - E0 * z - c / z, 0) / h2m)
    return 2 * quad(decay, z1, z2, limit=300)[0]


# Triangular barrier: WKB exponent against exact Airy transmission
S_triangle = 4 * W**1.5 / (3 * E0 * np.sqrt(h2m))
E_box = h2m * (np.pi / thickness)**2
k_in = np.sqrt(E_box / h2m)
alpha = (E0 / h2m)**(1 / 3)
Ai, Aip, Bi, Bip = airy(alpha * z_exit)
wave = Bi + 1j * Ai
slope = -alpha * (Bip + 1j * Aip)
amplitude = 2 / (wave + slope / (1j * k_in))
T_exact = alpha / np.pi * abs(amplitude)**2 / k_in
# WKB omits a prefactor of order one, hence a tolerance of 1 in the logarithm
assert abs(np.log(T_exact) + S_triangle) < 1.0

# Image-force integral against the standard series-type approximation
S_image = image_exponent(W)
f = E0 * coulomb / W**2
assert abs(S_image / S_triangle - (1 - f + f / 6 * np.log(f))) < 0.005
attempt = const.hbar * np.pi / (2 * const.m_e * (thickness * 1e-9)**2)

# Top of the image-lowered barrier, checked on a grid
W_top = W - np.sqrt(E0 * coulomb)
z_grid = np.linspace(0.05, 4, 40001)
grid_top = np.max(W - E0 * z_grid - coulomb / (4 * z_grid))
assert abs(grid_top - W_top) < 1e-5
assert W_top / kT > S_image

print(f"Excess electron density: {n_cm2:.1e} per cm2")
print(f"Same density in working units: {n:.3f} per nm2")
print(f"Surface charge: {-n_cm2 * const.e * 1e6:.4f} uC/cm2")
print(f"e/eps0: {e_over_eps0:.4f} V nm")
print(f"Field magnitude on each side: {E0:.4f} V/nm")
print(f"Field magnitude, converted: {E0 * 10:.3f} MV/cm")
print(f"Coulomb integral at z=+1 nm: {E_coulomb:.4f} V/nm")
print(f"Coulomb integral at z=-1 nm: {ring_field(-n, -1.0):.4f} V/nm")
print(f"Gate case, vacuum gap field: {E_gap:.4f} V/nm")
print(f"Oxide relative permittivity (rough): {eps_oxide:.1f}")
print(f"Gate case, oxide field: {E_oxide:.3f} V/nm")
print(f"Oxide breakdown field (rough): {breakdown:.1f} V/nm")
print(f"Oxide field / breakdown field: {E_oxide / breakdown:.2f}")
for L in (3.0, 10.0):
    print(f"Cell L={L:.0f} nm, raw field at z=+1 nm: "
          f"{cell_results[L][0]:.4f} V/nm")
    print(f"Cell L={L:.0f} nm, background term to add back: "
          f"{-2 * E0 * z_probe / L:.4f} V/nm")
    print(f"Cell L={L:.0f} nm, energy drop to mid-plane: "
          f"{cell_results[L][1]:.3f} eV")
print(f"Barrier W (rough): {W:.1f} eV")
print(f"Cell height where mid-plane meets Fermi level: {L_critical:.1f} nm")
print(f"Isolated sheet, distance to Fermi level: {z_exit:.2f} nm")
print(f"Sheet thickness (rough): {thickness:.2f} nm")
print(f"Lateral period (rough): {period:.2f} nm")
print(f"Largest relative ripple at z=1 nm: {ripple:.1e}")
print(f"Flake radius: {R:.0f} nm")
print(f"Relative finite-flake error at z=1 nm: {flake_error:.4f}")
print(f"Flake centre potential magnitude: {V_centre:.0f} V")
print(f"Electron masses (rough): {mass_a:.2f}, {mass_b:.2f} m_e")
print(f"Density-of-states mass: {mass_dos:.3f} m_e")
print(f"Fermi energy above band edge: {E_F:.4f} eV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.4f} eV")
print(f"Fermi energy / kT: {E_F / kT:.2f}")
print(f"Triangular tunnelling exponent: {S_triangle:.1f}")
print(f"Minus log of exact Airy transmission: {-np.log(T_exact):.1f}")
print(f"Image-force tunnelling exponent: {S_image:.1f}")
print(f"Attempt rate (rough): {attempt:.1e} per s")
for barrier in (3.5, 4.0, 4.5):
    rate = 2 * attempt * np.exp(-image_exponent(barrier))
    print(f"Escape rate per electron, W={barrier:.1f} eV: {rate:.0e} per s")
print(f"Excess electrons on flake: {n * np.pi * R**2:.2e}")
print(f"Image-lowered barrier top: {W_top:.2f} eV")
print(f"Thermal escape exponent: {W_top / kT:.0f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Excess electron density: 1.0e+13 per cm2
Same density in working units: 0.100 per nm2
Surface charge: -1.6022 uC/cm2
e/eps0: 18.0951 V nm
Field magnitude on each side: 0.9048 V/nm
Field magnitude, converted: 9.048 MV/cm
Coulomb integral at z=+1 nm: -0.9048 V/nm
Coulomb integral at z=-1 nm: 0.9048 V/nm
Gate case, vacuum gap field: 1.8095 V/nm
Oxide relative permittivity (rough): 3.9
Gate case, oxide field: 0.464 V/nm
Oxide breakdown field (rough): 1.0 V/nm
Oxide field / breakdown field: 0.46
Cell L=3 nm, raw field at z=+1 nm: -0.3016 V/nm
Cell L=3 nm, background term to add back: -0.6032 V/nm
Cell L=3 nm, energy drop to mid-plane: 0.679 eV
Cell L=10 nm, raw field at z=+1 nm: -0.7238 V/nm
Cell L=10 nm, background term to add back: -0.1810 V/nm
Cell L=10 nm, energy drop to mid-plane: 2.262 eV
Barrier W (rough): 4.0 eV
Cell height where mid-plane meets Fermi level: 17.7 nm
Isolated sheet, distance to Fermi level: 4.42 nm
Sheet thickness (rough): 0.50 nm
Lateral period (rough): 0.44 nm
Largest relative ripple at z=1 nm: 6.3e-07
Flake radius: 1000 nm
Relative finite-flake error at z=1 nm: 0.0010
Flake centre potential magnitude: 905 V
Electron masses (rough): 0.17, 1.10 m_e
Density-of-states mass: 0.432 m_e
Fermi energy above band edge: 0.0554 eV
Temperature: 300 K
Thermal energy kT: 0.0259 eV
Fermi energy / kT: 2.14
Triangular tunnelling exponent: 60.4
Minus log of exact Airy transmission: 59.8
Image-force tunnelling exponent: 53.3
Attempt rate (rough): 7.3e+14 per s
Escape rate per electron, W=3.5 eV: 8e-04 per s
Escape rate per electron, W=4.0 eV: 1e-08 per s
Escape rate per electron, W=4.5 eV: 7e-14 per s
Excess electrons on flake: 3.14e+05
Image-lowered barrier top: 2.86 eV
Thermal escape exponent: 111
ALL CHECKS PASSED
```
